# The Brinkman–Rice transition from the half-filled Gutzwiller energy: a program that tests the result

```python
"""Brinkman-Rice transition of the half-filled Hubbard model.

Result under test: the Gutzwiller energy per site
    E(d) = 8 d (1 - 2 d) ebar + U d
has its minimum at d = (1 - U/Uc)/4 for U < Uc = 8 |ebar| and at d = 0 above.
Symbols: d    double occupancy per site
         ebar uncorrelated kinetic energy per site, both spins (negative)
         q    kinetic reduction factor, U on-site repulsion, t hopping
         g    Gutzwiller factor per doubly occupied site
         x    strength of the squared projector, P^2 = 1 + x dn_up dn_down
         P_ij uncorrelated one-spin density matrix between sites i and j
Energies are in eV unless a label says otherwise.
"""
from itertools import combinations
from math import comb, pi
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge, physical_constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import j0

hop, repulsion, temperature = 0.2, 2.5, 300.0
hartree = physical_constants["Hartree energy in eV"][0]
kT = k_boltzmann * temperature / e_charge


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---- local projector: operator identities in the four-state space ----
create = np.array([[0.0, 0.0], [1.0, 0.0]])
parity = np.diag([1.0, -1.0])
create_up = np.kron(create, np.eye(2))
create_down = np.kron(parity, create)
dn_up = create_up @ create_up.T - 0.5 * np.eye(4)
dn_down = create_down @ create_down.T - 0.5 * np.eye(4)
for d_try in (0.03, 0.11, 0.21):
    probabilities = np.array([d_try, 0.5 - d_try, 0.5 - d_try, d_try])
    projector = np.diag(np.sqrt(probabilities / 0.25))
    factor = np.sqrt(8 * d_try * (1 - 2 * d_try))
    for op in (create_up, create_down):
        assert np.allclose(projector @ op @ projector, factor * op)
    x_try = 4 * (4 * d_try - 1)
    assert np.allclose(projector @ projector,
                       np.eye(4) + x_try * dn_up @ dn_down)

# ---- simple cubic band: Bessel integral against a zone sum ----
cutoff = 200.0
integral = quad(lambda s: (1 - j0(2 * s) ** 3) / s**2, 0, cutoff,
                limit=1000)[0] + 1 / cutoff
kin_over_t = 2 / pi * integral
n_k = 60
cosine = np.cos((np.arange(n_k) + 0.5) * pi / n_k)
cx, cy, cz = np.meshgrid(cosine, cosine, cosine, indexing="ij")
band = (-2 * (cx + cy + cz)).ravel()
assert abs(np.mean(np.abs(band)) - kin_over_t) < 1e-3
ebar = -kin_over_t * hop
U_c = 8 * abs(ebar)


def ga_solution(U, kinetic):
    """Closed-form minimum: d, q and energy per site."""
    u = min(U / (8 * abs(kinetic)), 1.0)
    return (1 - u) / 4, 1 - u**2, 0.0 - abs(kinetic) * (1 - u) ** 2


def numerical_minimum(U, kinetic):
    return minimize_scalar(lambda d: 8 * d * (1 - 2 * d) * kinetic + U * d,
                           bounds=(0, 0.5), method="bounded",
                           options={"xatol": 1e-10})


for u_try in (0.1, 0.5, 0.9, 1.1, 2.0):
    found = numerical_minimum(u_try * U_c, ebar)
    d_formula, q_formula, e_formula = ga_solution(u_try * U_c, ebar)
    assert abs(found.x - d_formula) < 1e-6
    assert abs(found.fun - e_formula) < 1e-6
    assert abs(8 * found.x * (1 - 2 * found.x) - q_formula) < 1e-5
    step = 1e-3
    slope = (numerical_minimum(u_try * U_c + step, ebar).fun
             - numerical_minimum(u_try * U_c - step, ebar).fun) / (2 * step)
    assert abs(slope - d_formula) < 1e-5

d_ex, q_ex, e_ex = ga_solution(repulsion, ebar)
print("Example: simple cubic band, one electron per site")
show("hopping t", hop, "eV", 2)
show("full bandwidth 12 t", 12 * hop, "eV", 2)
show("repulsion U", repulsion, "eV", 2)
show("|ebar|/t", kin_over_t)
show("ebar", ebar, "eV")
show("critical U_c", U_c, "eV")
show("critical U_c", U_c / hartree, "hartree", 5)
show("U/U_c", repulsion / U_c)
show("double occupancy d", d_ex)
show("reduction factor q", q_ex)
show("mass ratio 1/q", 1 / q_ex, "", 3)
show("kinetic part q*ebar", q_ex * ebar, "eV")
show("interaction part U*d", repulsion * d_ex, "eV")
show("total energy per site", e_ex, "eV")
show("energy of uncorrelated state, ebar+U/4", ebar + repulsion / 4, "eV")
for U_try in (1.0, 3.0, 3.5):
    show(f"numerical minimum d at U = {U_try} eV",
         abs(numerical_minimum(U_try, ebar).x))

# ---- eight-site cube: complete Gutzwiller state and exact ground state ----
n_sites = 8
bonds = [(i, i ^ (1 << b)) for i in range(8) for b in range(3)]
one_body = np.zeros((8, 8))
for i, j in bonds:
    one_body[i, j] = -1.0
levels, orbitals = np.linalg.eigh(one_body)
density = orbitals[:, :4] @ orbitals[:, :4].T
p_near = density[0, 1]
line_sum = np.sum(density[0, 1:] ** 4)

states = [sum(1 << s for s in c) for c in combinations(range(8), 4)]
index = {s: n for n, s in enumerate(states)}
kinetic_matrix = np.zeros((70, 70))
for s in states:
    for i, j in bonds:
        if (s >> j) & 1 and not (s >> i) & 1:
            low, high = min(i, j), max(i, j)
            between = sum((s >> m) & 1 for m in range(low + 1, high))
            new = s ^ (1 << i) ^ (1 << j)
            kinetic_matrix[index[new], index[s]] -= (-1) ** between
sea_energy, sea = np.linalg.eigh(kinetic_matrix)
assert abs(sea_energy[0] - levels[:4].sum()) < 1e-10
free_state = np.outer(sea[:, 0], sea[:, 0])
doubles = np.array([[bin(a & b).count("1") for b in states] for a in states])
cube_ebar = 2 * sea_energy[0] / n_sites


def apply_kinetic(psi):
    """Hopping of both spins on a state stored as (up, down), unit t."""
    return kinetic_matrix @ psi + psi @ kinetic_matrix.T


def cube_state(g):
    """Double occupancy and kinetic energy per site (unit t)."""
    psi = free_state * float(g) ** doubles
    norm = np.sum(psi**2)
    kin = np.sum(psi * apply_kinetic(psi))
    return np.sum(doubles * psi**2) / norm / n_sites, kin / norm / n_sites


dx = 0.01
plus, minus = [cube_state((1 + s / 4) / (1 - s / 4)) for s in (dx, -dx)]
d_slope = (plus[0] - minus[0]) / (2 * dx)
q_curve = (1 - (plus[1] + minus[1]) / (2 * cube_ebar)) / dx**2
assert abs(d_slope - (1 / 16 + line_sum)) < 1e-4
assert abs(q_curve - (1 + 4 * p_near**2) / 16) < 1e-4

# small g: d starts as g^2, the kinetic energy as g, followed by a g^2 term
# from the motion of doublons and holes that are already present
small, smaller = cube_state(1e-2), cube_state(1e-3)
assert abs(small[0] / smaller[0] / 100 - 1) < 1e-2
tiny, tinier = cube_state(1e-4), cube_state(1e-5)
assert abs(tiny[1] / tinier[1] / 10 - 1) < 1e-2
no_doublon = free_state * (doubles == 0)
one_doublon = free_state * (doubles == 1)
weight_none = np.sum(no_doublon**2) * n_sites
pair_creation = 2 * np.sum(no_doublon * apply_kinetic(one_doublon)) / weight_none
pair_motion = np.sum(one_doublon * apply_kinetic(one_doublon)) / weight_none
assert pair_creation < 0
two_terms = pair_creation * 1e-2 + pair_motion * 1e-4
assert abs(small[1] / two_terms - 1) < 1e-2


def cube_exact(U):
    def apply(v):
        psi = v.reshape(70, 70)
        return (apply_kinetic(psi) + U * doubles * psi).ravel()
    operator = LinearOperator((4900, 4900), matvec=apply, dtype=float)
    return eigsh(operator, k=1, which="SA", v0=free_state.ravel(),
                 return_eigenvectors=False)[0] / n_sites


def cube_energy(g, U):
    d_cube, kin_cube = cube_state(g)
    return kin_cube + U * d_cube


print("Eight-site cube, same t (three neighbours per site)")
show("cube: slope of d in x, many-body", d_slope, "", 5)
show("cube: slope of d in x, local value 1/16", 1 / 16, "", 5)
show("cube: curvature loss of q in x, many-body", q_curve, "", 5)
show("cube: small-g kinetic energy, g^2 over g coefficient",
     pair_motion / pair_creation, "", 3)
show("cube: U_c of the approximation", 8 * abs(cube_ebar) * hop, "eV", 3)
for u_try in (repulsion / U_c, 1.2):
    U_cube = u_try * 8 * abs(cube_ebar)
    best = minimize_scalar(cube_energy, bounds=(0, 1), args=(U_cube,),
                           method="bounded", options={"xatol": 1e-8})
    exact = cube_exact(U_cube)
    d_best = cube_state(best.x)[0]
    d_ga, _, e_ga = ga_solution(U_cube, cube_ebar)
    assert exact < best.fun < 0 and d_best > 1e-3
    tag = f"cube U/U_c={u_try:.3f}"
    show(tag + " energy, approximation", e_ga * hop, "eV")
    show(tag + " energy, full Gutzwiller state", best.fun * hop, "eV")
    show(tag + " energy, exact diagonalization", exact * hop, "eV")
    show(tag + " d, approximation", d_ga)
    show(tag + " d, full Gutzwiller state", d_best)


# ---- hypercubes: corrections fall as one over the coordination ----
def hypercube_lines(z):
    """Nearest-neighbour P and the sum of fourth powers of P, z odd."""
    def element(h):
        total = sum((-1) ** j * comb(h, j) * comb(z - h, w - j)
                    for w in range((z + 1) // 2)
                    for j in range(min(h, w) + 1))
        return total / 2**z
    return element(1), sum(comb(z, h) * element(h) ** 4
                           for h in range(1, z + 1))


assert np.allclose(hypercube_lines(3), (p_near, line_sum))
z_large = 101
near_large, sum_large = hypercube_lines(z_large)
assert abs(z_large * near_large**2 * 2 * pi - 1) < 0.05
assert abs(z_large * sum_large * 4 * pi**2 - 1) < 0.05
show("sum of P^4, hypercube with 3 neighbours", line_sum, "", 5)
show(f"sum of P^4, hypercube with {z_large} neighbours", sum_large, "", 5)
p_cubic = kin_over_t / 12
show("simple cubic lattice: nearest-neighbour P", p_cubic)
show("simple cubic lattice: leading correction 4P^2", 4 * p_cubic**2)


# ---- neglected effect: antiferromagnetic order (Hartree-Fock) ----
def af_energy(U):
    """Energy per site in units of t, minimized over the staggered field."""
    return minimize_scalar(
        lambda f: -np.mean(np.sqrt(band**2 + f**2)) + f**2 / U + U / 4,
        bounds=(0, U), method="bounded", options={"xatol": 1e-6}).fun


assert abs(af_energy(60.0) / (-6 / 60.0) - 1) < 0.02
u_af = brentq(lambda u: af_energy(8 * kin_over_t * u)
              + kin_over_t * (1 - u) ** 2, 0.1, 0.8, xtol=1e-5)
print("Neglected effects, sized for the example")
show("antiferromagnet, Hartree-Fock energy", af_energy(repulsion / hop) * hop,
     "eV")
show("U where Hartree-Fock antiferromagnet and approximate metal cross", u_af * U_c, "eV", 3)


# ---- neglected effect: temperature ----
def metal_free_energy(t_value, thermal):
    d_m, q_m, _ = ga_solution(repulsion, -kin_over_t * t_value)
    return (-2 * thermal * np.mean(np.logaddexp(
        0, -q_m * t_value * band / thermal)) + repulsion * d_m)


assert abs(metal_free_energy(hop, kT / 30) - e_ex) < 1e-4
spin_free_energy = -kT * np.log(2)
t_switch = brentq(lambda s: metal_free_energy(s, kT) - spin_free_energy,
                  0.178, hop)
show("temperature", temperature, "K", 0)
show("free energy of metal", metal_free_energy(hop, kT), "eV")
show("free energy of free-spin insulator", spin_free_energy, "eV")
show("band narrowing where free energies cross, using zero-temperature d",
     100 * (1 - t_switch / hop), "%", 1)
show("band narrowing that switches at zero temperature",
     100 * (1 - repulsion / U_c), "%", 1)


# ---- neglected effect: orbital degeneracy ----
def hopping_factor(weights, m):
    """Square root of q for m equivalent orbitals, half filling."""
    single = [weights[n] / comb(2 * m, n) for n in range(2 * m + 1)]
    return 2 * sum(comb(2 * m - 1, n) * np.sqrt(single[n] * single[n + 1])
                   for n in range(2 * m))


def threshold(weights, m):
    """Largest U/|ebar| at which some charge fluctuation lowers the energy."""
    cost = 0.5 * sum(weights[n] * (n - m) ** 2 for n in range(2 * m + 1))
    return np.max(m * hopping_factor(weights, m) ** 2 / cost)


assert abs(hopping_factor([comb(4, n) / 16 for n in range(5)], 2) - 1) < 1e-12
p_one = np.logspace(-7, np.log10(0.24), 400)
ratio_one = threshold([p_one, 1 - 2 * p_one, p_one], 1)
pa, pb = np.meshgrid(p_one, np.append(0, np.logspace(-14, np.log10(0.24), 400)))
ratio_two = threshold([pb, pa, 1 - 2 * pa - 2 * pb, pa, pb], 2)
assert abs(ratio_one - 8) < 1e-4 and abs(ratio_two - 12) < 1e-4
show("threshold U/|ebar|, one orbital", ratio_one, "", 3)
show("threshold U/|ebar|, two orbitals", ratio_two, "", 3)
show("threshold U, two orbitals", ratio_two * abs(ebar), "eV", 3)

# ---- neglected effect: band shape and anisotropy at fixed width ----
half = 6 * hop
flat = quad(lambda s: 2 * s / (2 * half), 0, half)[0]
semi = quad(lambda s: 2 * s * 2 * np.sqrt(half**2 - s**2) / (pi * half**2),
            0, half)[0]
t_plane, t_axis = 1.2 * hop, 0.6 * hop
aniso = np.mean(np.abs(2 * t_plane * (cx + cy) + 2 * t_axis * cz))
assert abs(8 * flat - 2 * (2 * half)) < 1e-9
show("U_c, flat density of states, same width", 8 * flat, "eV", 3)
show("U_c, semicircular density of states, same width", 8 * semi, "eV", 3)
show("U_c, cubic band with axial hopping halved, same width", 8 * aniso,
     "eV", 3)
print("all good")
```

Output:

```
Example: simple cubic band, one electron per site
hopping t: 0.20 eV
full bandwidth 12 t: 2.40 eV
repulsion U: 2.50 eV
|ebar|/t: 2.0048
ebar: -0.4010 eV
critical U_c: 3.2077 eV
critical U_c: 0.11788 hartree
U/U_c: 0.7794
double occupancy d: 0.0552
reduction factor q: 0.3926
mass ratio 1/q: 2.547
kinetic part q*ebar: -0.1574 eV
interaction part U*d: 0.1379 eV
total energy per site: -0.0195 eV
energy of uncorrelated state, ebar+U/4: 0.2240 eV
numerical minimum d at U = 1.0 eV: 0.1721
numerical minimum d at U = 3.0 eV: 0.0162
numerical minimum d at U = 3.5 eV: 0.0000
Eight-site cube, same t (three neighbours per site)
cube: slope of d in x, many-body: 0.07813
cube: slope of d in x, local value 1/16: 0.06250
cube: curvature loss of q in x, many-body: 0.07813
cube: small-g kinetic energy, g^2 over g coefficient: 1.636
cube: U_c of the approximation: 2.400 eV
cube U/U_c=0.779 energy, approximation: -0.0146 eV
cube U/U_c=0.779 energy, full Gutzwiller state: -0.0544 eV
cube U/U_c=0.779 energy, exact diagonalization: -0.0759 eV
cube U/U_c=0.779 d, approximation: 0.0552
cube U/U_c=0.779 d, full Gutzwiller state: 0.0386
cube U/U_c=1.200 energy, approximation: 0.0000 eV
cube U/U_c=1.200 energy, full Gutzwiller state: -0.0310 eV
cube U/U_c=1.200 energy, exact diagonalization: -0.0517 eV
cube U/U_c=1.200 d, approximation: 0.0000
cube U/U_c=1.200 d, full Gutzwiller state: 0.0136
sum of P^4, hypercube with 3 neighbours: 0.01563
sum of P^4, hypercube with 101 neighbours: 0.00026
simple cubic lattice: nearest-neighbour P: 0.1671
simple cubic lattice: leading correction 4P^2: 0.1116
Neglected effects, sized for the example
antiferromagnet, Hartree-Fock energy: -0.0912 eV
U where Hartree-Fock antiferromagnet and approximate metal cross: 0.975 eV
temperature: 300 K
free energy of metal: -0.0235 eV
free energy of free-spin insulator: -0.0179 eV
band narrowing where free energies cross, using zero-temperature d: 4.4 %
band narrowing that switches at zero temperature: 22.1 %
threshold U/|ebar|, one orbital: 8.000
threshold U/|ebar|, two orbitals: 12.000
threshold U, two orbitals: 4.812 eV
U_c, flat density of states, same width: 4.800 eV
U_c, semicircular density of states, same width: 4.074 eV
U_c, cubic band with axial hopping halved, same width: 3.330 eV
all good
```
